# Switching time of a linear-drift memristor at constant bias: verification in Python

```python
"""Switching time of a linear-drift memristor under constant bias.

Result under test: T = Q (R_off + R_on) / (2 V).
R_off, R_on : resistances of the fully off and fully on device (ohm)
Q           : charge that drives the device from off to on (coulomb)
V           : constant bias (volt);  T : time to complete the transition (s)
x           : conducting fraction of the film thickness, 0 (off) to 1 (on)
The independent road integrates ion drift in a two-layer film in time.
SI units are used internally; printed values carry their own units.
"""
import numpy as np
from scipy.constants import e, k
from scipy.integrate import quad, solve_ivp

R_off, R_on, Q, V = 16000.0, 100.0, 100e-6, 1.0
thickness = 10e-9            # film thickness, m
mobility = 1e-10 * 1e-4      # ion mobility, m^2/(V s)
temperature = 300.0          # K


def resistance(x):
    """Two layers in series; the device saturates outside 0 <= x <= 1."""
    x = min(max(x, 0.0), 1.0)
    return R_on * x + R_off * (1.0 - x)


def simulate(bias, series=0.0):
    """Integrate x, charge (uC), device heat (uJ) and flux until x = 1."""
    def rates(t, state):
        device = resistance(state[0])
        current = bias(t) / (device + series)
        ion_speed = mobility * current * R_on / thickness
        return [ion_speed / thickness, current * 1e6,
                current**2 * device * 1e6, bias(t)]

    def finished(t, state):
        return state[0] - 1.0
    finished.terminal = True
    finished.direction = 1
    run = solve_ivp(rates, (0.0, 5.0), [0.0] * 4, events=finished,
                    rtol=1e-10, atol=1e-10, dense_output=True)
    assert run.success and len(run.t_events[0]) == 1
    return run.t_events[0][0], run.y_events[0][0], run.sol


def time_to_reach(R):
    return Q * (R_off**2 - R**2) / (2 * V * (R_off - R_on))


# Main result, charge and energy against the time integration
T = Q * (R_off + R_on) / (2 * V)
T_num, end_state, trajectory = simulate(lambda t: V)
assert abs(T_num / T - 1) < 1e-6
assert abs(end_state[1] * 1e-6 / Q - 1) < 1e-6
assert abs(end_state[2] * 1e-6 / (V * Q) - 1) < 1e-6

# Intermediate times and the inverse relation R(t)
for R in (14000.0, 8050.0, 3000.0, 1000.0, 300.0):
    R_num = resistance(trajectory(time_to_reach(R))[0])
    assert abs(R_num / R - 1) < 1e-4
for t in (0.1, 0.4, 0.7, 0.8):
    R_formula = np.sqrt(R_off**2 - 2 * (R_off - R_on) * V * t / Q)
    assert abs(resistance(trajectory(t)[0]) / R_formula - 1) < 1e-5
R_half = resistance(0.5)
t_half = time_to_reach(R_half)

# The voltage-time integral decides the end for another waveform too
ramp = 2.0                   # V/s
T_ramp, ramp_state, _ = simulate(lambda t: ramp * t)
assert abs(ramp_state[3] / (V * T) - 1) < 1e-6
assert abs(T_ramp / np.sqrt(2 * V * T / ramp) - 1) < 1e-6

# A series resistor adds R_series Q / V
R_series = 50.0
T_series, _, _ = simulate(lambda t: V, R_series)
assert abs(T_series / (T + R_series * Q / V) - 1) < 1e-6

# A window factor 4x(1-x) makes the full transition time diverge
window_times = {}
for margin in (1e-2, 1e-4):
    def slowness(x):
        return Q * resistance(x) / (V * 4 * x * (1 - x))
    numeric = (quad(slowness, margin, 0.5, limit=200)[0]
               + quad(slowness, 0.5, 1 - margin, limit=200)[0])
    formula = Q * (R_off + R_on) / (4 * V) * np.log((1 - margin) / margin)
    assert abs(numeric / formula - 1) < 1e-6
    window_times[margin] = numeric

# Ion diffusion: spreading length against an explicit diffusion run
thermal_voltage = k * temperature / e
diffusivity = mobility * thermal_voltage
spread = np.sqrt(2 * diffusivity * T)
cell = 0.5e-9
time_step = 0.25 * cell**2 / diffusivity
profile = np.zeros(801)
profile[400] = 1.0
for _ in range(round(T / time_step)):
    profile = np.convolve(profile, [0.25, 0.5, 0.25], mode="same")
position = (np.arange(801) - 400) * cell
spread_num = np.sqrt(np.sum(profile * position**2) / np.sum(profile))
assert abs(spread_num / spread - 1) < 1e-3
assert spread > thickness
doped_voltage_half = V * R_on * 0.5 / R_half


# Fields in the two layers; their voltages must add up to the bias
def layer_fields(R):
    return V * R_on / (R * thickness), V * R_off / (R * thickness)


for x in (0.1, 0.5, 0.9):
    field_on, field_off = layer_fields(resistance(x))
    total = (field_on * x + field_off * (1 - x)) * thickness
    assert abs(total / V - 1) < 1e-12
breakdown_field = 3e8        # V/m, rough
R_breakdown = V * R_off / (breakdown_field * thickness)
t_breakdown = time_to_reach(R_breakdown)

# Tunnelling through the last part of the insulating layer
tunnel_gap = 2e-9            # m, rough
R_tunnel = resistance(1 - tunnel_gap / thickness)
t_tunnel = time_to_reach(R_tunnel)

# Heating: centre of a uniformly heated disc on a half-space
radius, conductivity = 5e-6, 1.4     # m, W/(m K), rough
heat_diffusivity = 8e-7              # m^2/s, rough
thermal_resistance = 1 / (np.pi * conductivity * radius)
points = 800
axis = (np.arange(points) + 0.5) / points * 2 - 1
distance = np.hypot(axis[:, None], axis[None, :])
inside = distance < 1
source_sum = np.sum(1 / distance[inside]) / np.count_nonzero(inside)
summed = source_sum / (2 * np.pi * conductivity * radius)
# midpoint sum of a 1/r kernel: error of the order of the grid spacing
assert abs(summed / thermal_resistance - 1) < 1e-2
rise_start = thermal_resistance * V**2 / R_off
rise_end = thermal_resistance * V**2 / R_on
rise_limit = 50.0            # K
R_hot = thermal_resistance * V**2 / rise_limit
t_hot = time_to_reach(R_hot)
thermal_time = radius**2 / heat_diffusivity


# Nonlinear hopping: speed = mobility * E0 * sinh(E / E0)
def hopping_time(hop):
    scale = 2 * thermal_voltage / hop

    def slowness(x):
        field = layer_fields(resistance(x))[0]
        return thickness / (mobility * scale * np.sinh(field / scale))
    return quad(slowness, 0, 1, epsabs=0, epsrel=1e-11, limit=200)[0]


hop_length = 0.3e-9          # m, rough
assert abs(hopping_time(1e-13) / T - 1) < 1e-7
T_hop = hopping_time(hop_length)
assert T_hop < T
u_end = layer_fields(R_on)[0] * hop_length / (2 * thermal_voltage)
speedup_end = np.sinh(u_end) / u_end

print(f"off resistance: {R_off:.0f} ohm")
print(f"on resistance: {R_on:.0f} ohm")
print(f"switching charge, given: {Q*1e6:.1f} uC")
print(f"bias: {V:.1f} V")
print(f"film thickness: {thickness*1e9:.1f} nm")
print(f"ion mobility: {mobility*1e4:.1e} cm2/(V s)")
print(f"charge from time integration: {end_state[1]:.4f} uC")
print(f"charge-averaged resistance: {(R_off+R_on)/2:.0f} ohm")
print(f"switching time, formula: {T:.6f} s")
print(f"switching time, integration: {T_num:.6f} s")
print(f"wrong time using R_off only: {Q*R_off/V:.3f} s")
print(f"wrong time using R_on only: {Q*R_on/V:.3f} s")
print(f"initial current: {V/R_off*1e6:.1f} uA")
print(f"final current: {V/R_on*1e3:.1f} mA")
print(f"mean current: {Q/T*1e6:.1f} uA")
print(f"energy supplied: {end_state[2]:.2f} uJ")
print(f"resistance at half charge: {R_half:.0f} ohm")
print(f"time for first half of charge: {t_half:.4f} s")
print(f"time for second half of charge: {T-t_half:.4f} s")
print(f"voltage-time integral at end: {end_state[3]:.4f} V s")
print(f"ramp rate: {ramp:.1f} V/s")
print(f"switching time with ramp: {T_ramp:.4f} s")
print(f"series resistance: {R_series:.0f} ohm")
print(f"switching time with series R: {T_series:.4f} s")
for margin, value in window_times.items():
    print(f"window model, margin {margin:.0e}: {value:.3f} s")
print(f"temperature: {temperature:.0f} K")
print(f"thermal voltage: {thermal_voltage*1e3:.2f} mV")
print(f"doped-layer voltage, x=0.5: {doped_voltage_half*1e3:.2f} mV")
print(f"ion diffusivity: {diffusivity*1e4:.2e} cm2/s")
print(f"diffusion length in T: {spread*1e9:.1f} nm")
print(f"insulating-layer field, start: "
      f"{layer_fields(R_off)[1]*1e-8:.2f} MV/cm")
print(f"insulating-layer field, limit x->1: "
      f"{layer_fields(R_on)[1]*1e-8:.0f} MV/cm")
print(f"rough breakdown field: {breakdown_field*1e-8:.1f} MV/cm")
print(f"resistance at breakdown field: {R_breakdown:.0f} ohm")
print(f"time at breakdown field: {t_breakdown:.3f} s")
print(f"share of T after it: {100*(1-t_breakdown/T):.1f} %")
print(f"rough tunnelling gap: {tunnel_gap*1e9:.1f} nm")
print(f"resistance at that gap: {R_tunnel:.0f} ohm")
print(f"share of T below that gap: {100*(1-t_tunnel/T):.1f} %")
print(f"disc radius: {radius*1e6:.1f} um")
print(f"rough heat conductivity: {conductivity:.1f} W/(m K)")
print(f"thermal resistance: {thermal_resistance:.3e} K/W")
print(f"steady temperature rise, start: {rise_start:.1f} K")
print(f"steady temperature rise, end: {rise_end:.0f} K")
print(f"resistance at {rise_limit:.0f} K rise: {R_hot:.0f} ohm")
print(f"time left after {rise_limit:.0f} K rise: {(T-t_hot)*1e3:.2f} ms")
print(f"rough heat diffusivity: {heat_diffusivity*1e4:.1e} cm2/s")
print(f"thermal response time: {thermal_time*1e3:.3f} ms")
print(f"rough hop length: {hop_length*1e9:.1f} nm")
print(f"hopping speed-up at end: {speedup_end:.3f} (ratio)")
print(f"time change by hopping law: {100*(T_hop/T-1):.4f} %")
print("done: every assertion held")
```

Output:

```
off resistance: 16000 ohm
on resistance: 100 ohm
switching charge, given: 100.0 uC
bias: 1.0 V
film thickness: 10.0 nm
ion mobility: 1.0e-10 cm2/(V s)
charge from time integration: 100.0000 uC
charge-averaged resistance: 8050 ohm
switching time, formula: 0.805000 s
switching time, integration: 0.805000 s
wrong time using R_off only: 1.600 s
wrong time using R_on only: 0.010 s
initial current: 62.5 uA
final current: 10.0 mA
mean current: 124.2 uA
energy supplied: 100.00 uJ
resistance at half charge: 8050 ohm
time for first half of charge: 0.6012 s
time for second half of charge: 0.2038 s
voltage-time integral at end: 0.8050 V s
ramp rate: 2.0 V/s
switching time with ramp: 0.8972 s
series resistance: 50 ohm
switching time with series R: 0.8100 s
window model, margin 1e-02: 1.850 s
window model, margin 1e-04: 3.707 s
temperature: 300 K
thermal voltage: 25.85 mV
doped-layer voltage, x=0.5: 6.21 mV
ion diffusivity: 2.59e-12 cm2/s
diffusion length in T: 20.4 nm
insulating-layer field, start: 1.00 MV/cm
insulating-layer field, limit x->1: 160 MV/cm
rough breakdown field: 3.0 MV/cm
resistance at breakdown field: 5333 ohm
time at breakdown field: 0.716 s
share of T after it: 11.1 %
rough tunnelling gap: 2.0 nm
resistance at that gap: 3280 ohm
share of T below that gap: 4.2 %
disc radius: 5.0 um
rough heat conductivity: 1.4 W/(m K)
thermal resistance: 4.547e+04 K/W
steady temperature rise, start: 2.8 K
steady temperature rise, end: 455 K
resistance at 50 K rise: 909 ohm
time left after 50 K rise: 2.57 ms
rough heat diffusivity: 8.0e-03 cm2/s
thermal response time: 0.031 ms
rough hop length: 0.3 nm
hopping speed-up at end: 1.057 (ratio)
time change by hopping law: -0.0022 %
done: every assertion held
```
